# Scale Length of a Fully Gated Rectangular Wire: a program that tests the result

```python
# Result under test: a rectangular wire (sides W, H) with a gate on all faces and
# negligible insulator has a potential decay length lambda obeying
#     1/lambda^2 = (pi/W)^2 + (pi/H)^2,
# the sum of the inverse squares for double-gated sheets of thickness W and H.
# A square wire therefore has lambda smaller by sqrt(2) than the sheet.
# Lengths are in nm, potentials in V, energies in eV. L is the gate length;
# Vs and Vd are the source and drain potentials above the gated surface.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigsh

# ---------- inputs: geometry and bias chosen, material values rough ----------
side, long_side, gate_length = 20.0, 30.0, 50.0
v_source, v_ds = 0.40, 0.30
v_drain = v_source + v_ds
temperature = 300.0
eps_inp, mass_inp, gap_inp = 12.5, 0.08, 1.34
eps_hafnia, eps_silica, t_ins = 18.0, 3.9, 2.0
source_density_cm3 = 5e18
breakdown_inp, breakdown_hafnia = 0.5, 5.0      # MV/cm, rough
allowed_rise = 0.010


def scale_length(*sides):
    """Derived formula: one side for a sheet, two sides for a wire."""
    return 1 / np.sqrt(sum((np.pi / s) ** 2 for s in sides))


lam_sheet = scale_length(side)
lam_long = scale_length(long_side)
lam_square = scale_length(side, side)
lam_rect = scale_length(long_side, side)

# ---------- Laplace's equation by finite differences, without modes ----------
CELLS = 20


def second_difference(width):
    n = CELLS - 1
    step = width / CELLS
    return (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / step**2


def transverse_operator(*sides):
    first = second_difference(sides[0])
    if len(sides) == 1:
        return first
    unit = np.eye(CELLS - 1)
    return np.kron(first, unit) + np.kron(unit, second_difference(sides[1]))


def axis_solution(sides, length, vs, vd, dz=1.0):
    """Block elimination plane by plane; returns axis potential at z = dz, 2dz..."""
    operator = transverse_operator(*sides)
    size = len(operator)
    planes = int(round(length / dz)) - 1
    c = 1 / dz**2
    block = operator + 2 * c * np.eye(size)
    inverses, partial = [], []
    for p in range(planes):
        matrix = block if p == 0 else block - c * c * inverses[-1]
        inverses.append(np.linalg.inv(matrix))
        rhs = c * vs * np.ones(size) if p == 0 else c * partial[-1]
        if p == planes - 1:
            rhs = rhs + c * vd
        partial.append(inverses[-1] @ rhs)
    field = partial[-1]
    axis = [field[size // 2]]
    for p in range(planes - 2, -1, -1):
        field = partial[p] + c * inverses[p] @ field
        axis.append(field[size // 2])
    return np.array(axis[::-1])


def measured_decay(sides):
    axis = axis_solution(sides, 70.0, 1.0, 0.0)
    return 10.0 / np.log(axis[29] / axis[39])       # between z = 30 and 40 nm


fd_sheet = measured_decay((side,))
fd_long = measured_decay((long_side,))
fd_square = measured_decay((side, side))
fd_rect = measured_decay((long_side, side))
# One per cent allows for the second-order error of the 1 to 1.5 nm steps.
for found, formula in ((fd_sheet, lam_sheet), (fd_long, lam_long),
                       (fd_square, lam_square), (fd_rect, lam_rect)):
    assert abs(found / formula - 1) < 0.01
assert abs(fd_sheet / fd_square / np.sqrt(2) - 1) < 0.01
addition_ratio = fd_rect**-2 / (fd_sheet**-2 + fd_long**-2)
assert abs(addition_ratio - 1) < 0.01

# ---------- finite channel: mode series and lowest-mode estimate ----------
odd = np.arange(1, 42, 2)
fourier = 4 / (np.pi * odd)
on_axis = fourier * np.sin(odd * np.pi / 2)
u = (np.arange(4000) + 0.5) * np.pi / 4000
density_average = np.array([np.mean(2 * np.sin(u)**2 * np.sin(n * u)) for n in odd])
in_subband = fourier * density_average


def mode_set(weights, is_sheet):
    k = odd * np.pi / side
    if is_sheet:
        return k, weights
    return np.hypot(k[:, None], k[None, :]).ravel(), np.outer(weights, weights).ravel()


def series(z, length, weights, is_sheet=False):
    k, amplitude = mode_set(weights, is_sheet)

    def end_shape(distance):
        d = np.asarray(distance)[:, None]
        return (np.exp(-k * d) - np.exp(-k * (2 * length - d))) / (1 - np.exp(-2 * k * length))
    return (v_source * end_shape(z) + v_drain * end_shape(length - z)) @ amplitude


def lowest_potential(length, is_sheet):
    z = np.linspace(0.2 * length, 0.8 * length, 601)
    return series(z, length, on_axis, is_sheet).min()


root_v = np.sqrt(v_source * v_drain)
amp_sheet, amp_wire = 4 / np.pi, (4 / np.pi) ** 2
rises, lengths = {}, {}
for name, lam, amp, is_sheet, sides in (
        ("sheet", lam_sheet, amp_sheet, True, (side,)),
        ("square", lam_square, amp_wire, False, (side, side))):
    estimate = 2 * amp * root_v * np.exp(-gate_length / (2 * lam))
    full = lowest_potential(gate_length, is_sheet)
    grid_min = axis_solution(sides, gate_length, v_source, v_drain).min()
    assert abs(estimate / full - 1) < 0.01
    # Step errors in the decay rate are magnified by the exponent L/(2 lambda).
    assert abs(grid_min / full - 1) < 0.04
    needed = 2 * lam * np.log(2 * amp * root_v / allowed_rise)
    root = brentq(lambda x: lowest_potential(x, is_sheet) - allowed_rise, 30, 100)
    assert abs(needed / root - 1) < 0.01
    rises[name] = (estimate, full, grid_min)
    lengths[name] = needed

# ---------- effect of a real insulator ----------


def coated_sheet(t, eps_i):
    def mismatch(k):
        a, b = k * side / 2, k * t
        return eps_inp * np.sin(a) * np.sin(b) - eps_i * np.cos(a) * np.cos(b)
    return 1 / brentq(mismatch, 1e-6, np.pi / side)


def coated_square(t, eps_i, h=0.25):
    """Lowest cross-section eigenvalue with the permittivity step kept."""
    n = int(round((side + 2 * t) / h))
    centre = (np.arange(n) + 0.5) * h
    inside = (centre > t) & (centre < t + side)
    eps = np.where(np.outer(inside, inside), eps_inp, eps_i)
    gx = (eps[:, :-1] + eps[:, 1:]) / 2
    gy = (eps[:-1] + eps[1:]) / 2
    diagonal = gx[:-1] + gx[1:] + gy[:, :-1] + gy[:, 1:]
    off_y = np.zeros((n - 1, n - 1))
    off_y[:, :-1] = -gy[:, 1:-1]
    off_y = off_y.ravel()[:-1]
    off_x = -gx[1:-1].ravel()
    stiffness = diags([diagonal.ravel(), off_y, off_y, off_x, off_x],
                      [0, 1, -1, n - 1, 1 - n]).tocsc()
    weight = (gx[:-1] + gx[1:]) / 2 * h**2
    value = eigsh(stiffness, k=1, M=diags([weight.ravel()], [0]).tocsc(),
                  sigma=0, return_eigenvectors=False)[0]
    return 1 / np.sqrt(value)


# Equal permittivities must reproduce a plain square of the outer size.
assert abs(coated_square(t_ins, eps_inp)
           / scale_length(side + 2 * t_ins, side + 2 * t_ins) - 1) < 1e-3
thin = 0.5
thin_exact = coated_sheet(thin, eps_hafnia)
thin_rule = (side + 2 * thin * eps_inp / eps_hafnia) / np.pi
assert abs(thin_rule / thin_exact - 1) < 0.005
hf_sheet, hf_square = coated_sheet(t_ins, eps_hafnia), coated_square(t_ins, eps_hafnia)
si_sheet, si_square = coated_sheet(t_ins, eps_silica), coated_square(t_ins, eps_silica)
hf_departure = hf_sheet**2 / (2 * hf_square**2) - 1
si_departure = si_sheet**2 / (2 * si_square**2) - 1
assert abs(hf_departure) < 0.01
assert abs(si_departure) > 0.003      # well above the grid error: addition is inexact
rise_factor = np.exp(gate_length / 2 * (1 / lam_square - 1 / hf_square))

# ---------- other neglected effects for the square wire ----------
kt = const.k * temperature / const.e
hbar2_2m = const.hbar**2 / (2 * mass_inp * const.m_e) / const.e * 1e18   # eV nm^2
confinement = hbar2_2m / lam_square**2
density_nm3 = source_density_cm3 * 1e-21
fermi_bulk = hbar2_2m * (3 * np.pi**2 * density_nm3) ** (2 / 3)
fermi_subband = fermi_bulk - confinement
eps_si = eps_inp * const.epsilon_0
screening = 1e9 * np.sqrt(2 * eps_si * fermi_bulk
                          / (3 * const.e * density_nm3 * 1e27))

z = np.linspace(0, gate_length, 2001)
dz = z[1] - z[0]
subband_potential = series(z, gate_length, in_subband)
assert abs(subband_potential[0] / v_source - 1) < 1e-3
barrier = v_source - subband_potential
top = barrier.max()
s = (np.arange(400) + 0.5) / 400
energy = top * (1 - s**2)
decay = np.sqrt(np.maximum(barrier[None, :] - energy[:, None], 0) / hbar2_2m)
transmission = np.exp(-2 * decay.sum(axis=1) * dz)
occupation = 1 / (1 + np.exp((energy - fermi_subband) / kt))
tunnel = np.sum(transmission * occupation * 2 * top * s) / 400
thermal = kt * np.log1p(np.exp((fermi_subband - top) / kt))
tunnel_ratio = tunnel / thermal
assert tunnel_ratio < 0.3

numbers = np.arange(1, 12)
levels = hbar2_2m * (np.pi / side)**2 * (numbers[:, None]**2 + numbers[None, :]**2)
subband_sum = np.exp(-(levels - levels[0, 0]) / kt).sum()
thermal_wave = np.sqrt(4 * np.pi * hbar2_2m / kt)
line_density = 2 / thermal_wave * subband_sum * np.exp((fermi_subband - top) / kt)
square_operator = transverse_operator(side, side)
response = np.linalg.solve(square_operator, np.ones(len(square_operator)))
shape_factor = response[len(response) // 2] / side**2
charge_shift = shape_factor * const.e * line_density * 1e9 / eps_si
assert charge_shift < 0.01 * kt

axial_field = np.max(np.abs(np.gradient(subband_potential, dz))) * 10     # MV/cm
insulator_field = v_drain / t_ins * 10
assert insulator_field < breakdown_hafnia
assert v_drain < gap_inp

# ---------- printed numbers ----------
print(f"Square side and sheet thickness: {side:.0f} nm")
print(f"Long side of rectangular wire: {long_side:.0f} nm")
print(f"Gate length: {gate_length:.0f} nm; temperature: {temperature:.0f} K")
print(f"Source, drain potential above gated surface: {v_source:.2f}, {v_drain:.2f} V")
print(f"Rough InP permittivity, mass ratio: {eps_inp}, {mass_inp}; gap: {gap_inp} eV")
print(f"Scale length, 20 nm sheet: formula {lam_sheet:.3f}, grid {fd_sheet:.3f} nm")
print(f"Scale length, 30 nm sheet: formula {lam_long:.3f}, grid {fd_long:.3f} nm")
print(f"Scale length, square wire: formula {lam_square:.3f}, grid {fd_square:.3f} nm")
print(f"Scale length, 30x20 nm wire: formula {lam_rect:.3f}, grid {fd_rect:.3f} nm")
print(f"Inverse square, 20 nm sheet: {lam_sheet**-2:.5f} nm^-2")
print(f"Inverse square, 30 nm sheet: {lam_long**-2:.5f} nm^-2")
print(f"Inverse square, 30x20 nm wire: {lam_rect**-2:.5f} nm^-2")
print(f"Sheet/square scale-length ratio on grid: {fd_sheet / fd_square:.4f} (no unit)")
print(f"Wire inverse square / sum for sheets, grid: {addition_ratio:.4f} (no unit)")
print(f"Lowest-mode amplitude, sheet and wire: {amp_sheet:.4f}, {amp_wire:.4f} (no unit)")
for name in ("sheet", "square"):
    a, b, c = (1000 * value for value in rises[name])
    print(f"Axis rise, {name}: one mode {a:.2f}, series {b:.2f}, grid {c:.2f} mV")
print(f"Allowed axis rise: {1000 * allowed_rise:.0f} mV")
print(f"Gate length needed, sheet: {lengths['sheet']:.1f} nm")
print(f"Gate length needed, square wire: {lengths['square']:.1f} nm")
print(f"Needed-length ratio, sheet/square: {lengths['sheet'] / lengths['square']:.3f} (no unit)")
print(f"Insulator thickness: {t_ins:.1f} nm")
print(f"Rough permittivity, hafnia-like and silica-like: {eps_hafnia}, {eps_silica}")
print(f"Thin-coating check at {thin} nm: rule {thin_rule:.3f}, exact root {thin_exact:.3f} nm")
print(f"Hafnia-coated scale length: sheet {hf_sheet:.3f}, square {hf_square:.3f} nm")
print(f"Silica-coated scale length: sheet {si_sheet:.3f}, square {si_square:.3f} nm")
print(f"Increase of square scale length by hafnia: {100 * (hf_square / lam_square - 1):.1f} %")
print(f"Departure from addition, hafnia: {100 * hf_departure:.2f} %")
print(f"Departure from addition, silica: {100 * si_departure:.2f} %")
print(f"Axis-rise factor from hafnia, exponent only: {rise_factor:.2f} (no unit)")
print(f"Transverse confinement energy: {1000 * confinement:.1f} meV")
print(f"Thermal energy: {1000 * kt:.2f} meV")
print(f"Source electron density: {source_density_cm3:.1e} cm^-3")
print(f"Source Fermi energy above bulk band edge: {fermi_bulk:.3f} eV")
print(f"Source Fermi energy above lowest subband, from bulk value: {fermi_subband:.3f} eV")
print(f"Source screening length: {screening:.2f} nm")
print(f"Subband barrier above source subband: {top:.4f} eV")
print(f"WKB tunnelling / over-barrier current: {100 * tunnel_ratio:.1f} %")
print(f"Electron line density at barrier top: {line_density * 1e7:.2e} cm^-1")
print(f"Potential shift from barrier-top density alone, without spill-in near contacts: {charge_shift * 1e6:.3f} microvolt")
print(f"Peak axial field, subband average: {axial_field:.2f} MV/cm")
print(f"Rough bulk InP breakdown field: {breakdown_inp:.1f} MV/cm")
print(f"Insulator field at full drain potential, without edge enhancement: {insulator_field:.2f} MV/cm")
print(f"Rough hafnia breakdown field: {breakdown_hafnia:.1f} MV/cm")
print(f"Largest channel-to-drain drop / gap: {v_drain / gap_inp:.2f} (no unit)")
print("all tests passed")
```

Printed output:

```
Square side and sheet thickness: 20 nm
Long side of rectangular wire: 30 nm
Gate length: 50 nm; temperature: 300 K
Source, drain potential above gated surface: 0.40, 0.70 V
Rough InP permittivity, mass ratio: 12.5, 0.08; gap: 1.34 eV
Scale length, 20 nm sheet: formula 6.366, grid 6.379 nm
Scale length, 30 nm sheet: formula 9.549, grid 9.554 nm
Scale length, square wire: formula 4.502, grid 4.516 nm
Scale length, 30x20 nm wire: formula 5.297, grid 5.317 nm
Inverse square, 20 nm sheet: 0.02467 nm^-2
Inverse square, 30 nm sheet: 0.01097 nm^-2
Inverse square, 30x20 nm wire: 0.03564 nm^-2
Sheet/square scale-length ratio on grid: 1.4126 (no unit)
Wire inverse square / sum for sheets, grid: 0.9957 (no unit)
Lowest-mode amplitude, sheet and wire: 1.2732, 1.6211 (no unit)
Axis rise, sheet: one mode 26.55, series 26.53, grid 26.71 mV
Axis rise, square: one mode 6.65, series 6.64, grid 6.74 mV
Allowed axis rise: 10 mV
Gate length needed, sheet: 62.4 nm
Gate length needed, square wire: 46.3 nm
Needed-length ratio, sheet/square: 1.348 (no unit)
Insulator thickness: 2.0 nm
Rough permittivity, hafnia-like and silica-like: 18.0, 3.9
Thin-coating check at 0.5 nm: rule 6.587, exact root 6.587 nm
Hafnia-coated scale length: sheet 7.262, square 5.137 nm
Silica-coated scale length: sheet 10.037, square 7.064 nm
Increase of square scale length by hafnia: 14.1 %
Departure from addition, hafnia: -0.06 %
Departure from addition, silica: 0.94 %
Axis-rise factor from hafnia, exponent only: 1.99 (no unit)
Transverse confinement energy: 23.5 meV
Thermal energy: 25.85 meV
Source electron density: 5.0e+18 cm^-3
Source Fermi energy above bulk band edge: 0.133 eV
Source Fermi energy above lowest subband, from bulk value: 0.110 eV
Source screening length: 3.50 nm
Subband barrier above source subband: 0.3952 eV
WKB tunnelling / over-barrier current: 10.9 %
Electron line density at barrier top: 3.47e+01 cm^-1
Potential shift from barrier-top density alone, without spill-in near contacts: 0.369 microvolt
Peak axial field, subband average: 1.18 MV/cm
Rough bulk InP breakdown field: 0.5 MV/cm
Insulator field at full drain potential, without edge enhancement: 3.50 MV/cm
Rough hafnia breakdown field: 5.0 MV/cm
Largest channel-to-drain drop / gap: 0.52 (no unit)
all tests passed
```
